# Lloyd Model: Averaged Green Function for Cauchy Site Disorder: a program that tests the result

```python
# Result under test (Lloyd model):
#   average of (z - H0 - diag(eps))^-1 = (z - e0 + i*gamma - H0)^-1, Im z > 0,
# for independent Cauchy site energies eps of centre e0 and half-width gamma.
# H0: non-random Hamiltonian; G: retarded Green function; t: hopping.
# In the oxide example energies are in eV from the clean band edge, and e0 = 0.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.special import j0
from scipy.stats import norm


def green_batch(z, h0, energies):
    matrices = np.broadcast_to(z * np.eye(3) - h0, (len(energies), 3, 3)).copy()
    for site in range(3):
        matrices[:, site, site] -= energies[:, site]
    return np.linalg.inv(matrices)


def cauchy_nodes(count, centre, width):
    # equal-probability midpoints: eps = centre + width*tan(theta)
    theta = np.pi * ((np.arange(count) + 0.5) / count - 0.5)
    return centre + width * np.tan(theta)


# ---- Three sites: the average by direct quadrature (dimensionless) ----
h_small = np.array([[0.10, 0.35, 0.15j],
                    [0.35, -0.20, 0.30],
                    [-0.15j, 0.30, 0.05]])
z_small, e0_small, g_small = 0.2 + 0.6j, 0.1, 0.7
nodes = cauchy_nodes(56, e0_small, g_small)
grid = np.stack(np.meshgrid(nodes, nodes, nodes, indexing="ij"), -1).reshape(-1, 3)
g_all = green_batch(z_small, h_small, grid)
g_mean = g_all.mean(axis=0)
g_shift = np.linalg.inv((z_small - e0_small + 1j * g_small) * np.eye(3) - h_small)
err_theorem = np.abs(g_mean - g_shift).max()
assert err_theorem < 1e-8

# two retarded factors follow the substitution; G G^dagger does not
rr_mean = np.mean(g_all[:, 0, 1] * g_all[:, 1, 2])
assert abs(rr_mean - g_shift[0, 1] * g_shift[1, 2]) < 1e-8
ra_mean = np.mean(np.sum(np.abs(g_all[:, 0, :]) ** 2, axis=1))
ra_shift = np.sum(np.abs(g_shift[0]) ** 2)
assert abs(ra_mean * z_small.imag + g_mean[0, 0].imag) < 1e-8
assert ra_mean > 1.5 * ra_shift

# correlated energies: one common energy, then alternating signs
x = cauchy_nodes(4000, 0.0, g_small)
common = green_batch(z_small, h_small, e0_small + np.outer(x, [1, 1, 1])).mean(axis=0)
opposite = green_batch(z_small, h_small, e0_small + np.outer(x, [1, -1, 1])).mean(axis=0)
err_common = np.abs(common - g_shift).max()
err_opposite = np.abs(opposite - g_shift).max()
assert err_common < 1e-8 and err_opposite > 1e-3

# Gaussian energies with the same half-width at half maximum
u, w = np.polynomial.hermite.hermgauss(30)
sigma_small = g_small / np.sqrt(2 * np.log(2))
v = e0_small + np.sqrt(2) * sigma_small * u
gauss_grid = np.stack(np.meshgrid(v, v, v, indexing="ij"), -1).reshape(-1, 3)
gauss_weight = np.einsum("i,j,k->ijk", w, w, w).ravel() / np.pi ** 1.5
g_gauss = np.einsum("s,sij->ij", gauss_weight, green_batch(z_small, h_small, gauss_grid))
err_gauss = np.abs(g_gauss - g_shift).max()
assert err_gauss > 0.02

# ---- Oxide-like cubic model: rough input values ----
spacing_nm, mass_ratio, gamma = 0.35, 1.0, 0.20
a = spacing_nm * 1e-9


def hopping_ev(mass):
    return const.hbar ** 2 / (2 * mass * const.m_e * a ** 2) / const.e


t = hopping_ev(mass_ratio)
density_cm3 = 1e-6 / a ** 3
depth = 1.0


def cubic_band(k):
    c = 2 * t * (1 - np.cos(k))
    return (c[:, None, None] + c[None, :, None] + c[None, None, :]).ravel()


# ---- Random periodic lattices: diagonalization against the formulas ----
side, samples = 6, 400
sites = side ** 3
index = np.arange(sites).reshape(side, side, side)
h_cube = np.eye(sites) * 6 * t
for axis in range(3):
    neighbour = np.roll(index, -1, axis=axis).ravel()
    h_cube[index.ravel(), neighbour] -= t
    h_cube[neighbour, index.ravel()] -= t
band_small = cubic_band(2 * np.pi * np.arange(side) / side)
assert np.allclose(np.linalg.eigvalsh(h_cube), np.sort(band_small), atol=1e-10)

rng = np.random.default_rng(271)
z_mc = 0.6 + 0.05j
trace_g, amplitude, tail = [], [], []
for _ in range(samples):
    eps = gamma * rng.standard_cauchy(sites)
    levels = np.linalg.eigvalsh(h_cube + np.diag(eps))
    trace_g.append(np.mean(1 / (z_mc - levels)))
    amplitude.append(np.mean(np.exp(-1j * levels / (2 * gamma))))
    tail.append(np.mean(levels < -depth))
    # min-max bound on the number of deep states
    assert np.sum(levels < -depth) <= np.sum(eps < -depth)


def mean_and_error(values):
    values = np.asarray(values)
    return values.mean(), values.std(ddof=1) / np.sqrt(len(values))


def agrees(values, prediction):
    values = np.asarray(values)
    m_re, s_re = mean_and_error(values.real)
    ok = abs(m_re - np.real(prediction)) < 5 * s_re
    if np.iscomplexobj(values):
        m_im, s_im = mean_and_error(values.imag)
        ok = ok and abs(m_im - np.imag(prediction)) < 5 * s_im
    return ok


pred_g = np.mean(1 / (z_mc + 1j * gamma - band_small))
clean_g = np.mean(1 / (z_mc - band_small))
pred_amp = np.exp(-0.5) * np.mean(np.exp(-1j * band_small / (2 * gamma)))
pred_tail = np.mean(np.arctan(gamma / (band_small + depth))) / np.pi
assert agrees(trace_g, pred_g) and not agrees(trace_g, clean_g)
assert agrees(amplitude, pred_amp)
assert agrees(tail, pred_tail)
mc_g, mc_g_err = mean_and_error(np.imag(trace_g))
mc_tail, mc_tail_err = mean_and_error(tail)

# ---- Infinite crystal: momentum sum against a time integral ----
n_k = 64
band = cubic_band(2 * np.pi * (np.arange(n_k) + 0.5) / n_k)


def averaged_dos(energy):
    return -np.mean(1 / (energy + 1j * gamma - band)).imag / np.pi


time = np.linspace(0, 160, 40001)  # inverse eV
dos = {}
for energy in (-depth, 0.0, 1.0):
    signal = np.exp((1j * (energy - 6 * t) - gamma) * time) * j0(2 * t * time) ** 3
    g_time = -1j * simpson(signal, x=time)
    dos[energy] = averaged_dos(energy)
    assert abs(dos[energy] + g_time.imag / np.pi) < 1e-6

# deep tail: exact count against the single-site binding probability
tail_exact = np.mean(np.arctan(gamma / (band + depth))) / np.pi
g0_deep = np.mean(1 / (-depth - band))
binding_energy = 1 / g0_deep
tail_single = np.arctan(gamma / abs(binding_energy)) / np.pi
assert abs(tail_single / tail_exact - 1) < 0.02
# the binding condition itself, by diagonalizing one deep site in the lattice
g0_lattice = np.mean(1 / (-depth - band_small))
one_site = h_cube.copy()
one_site[0, 0] += 1 / g0_lattice
assert abs(np.linalg.eigvalsh(one_site)[0] + depth) < 1e-9
sigma = gamma / np.sqrt(2 * np.log(2))
gauss_bound = norm.cdf(-depth / sigma)


# ---- Decay of the averaged amplitude along a cube axis ----
def layer_phase(z, hop):
    q = np.arccos(1 - complex(z) / (2 * hop))
    return q if q.imag > 0 else -q


def chain(length, hop):
    return (2 * hop * np.eye(length) - hop * np.eye(length, k=1)
            - hop * np.eye(length, k=-1))


e_wave = 0.5
q_wave = layer_phase(e_wave + 1j * gamma, t)
source = np.zeros(200, complex)
source[0] = 1
wave = np.linalg.solve((e_wave + 1j * gamma) * np.eye(200) - chain(200, t), source)
assert abs(wave[21] / wave[20] - np.exp(1j * q_wave)) < 1e-8
length_nm = spacing_nm / q_wave.imag
t_light = hopping_ev(0.5)
length_light = spacing_nm / layer_phase(e_wave + 1j * gamma, t_light).imag

# growing disordered region: the averaged centre element reaches its limit
z_chain = 2 * t + 0.05j
q_limit = layer_phase(z_chain + 1j * gamma, t)
g_limit = 1 / (2j * t * np.sin(q_limit))
region_error = []
for radius in (5, 40):
    inside = np.abs(np.arange(401) - 200) <= radius
    matrix = z_chain * np.eye(401) + 1j * gamma * np.diag(inside) - chain(401, t)
    region_error.append(abs(np.linalg.inv(matrix)[200, 200] - g_limit))
assert region_error[0] > region_error[1] and region_error[1] < 1e-8

# ---- Sizes of neglected effects, from rough inputs ----
eps_inf, eps_static, phonon = 4.5, 20.0, 0.07
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
alpha = (1 / eps_inf - 1 / eps_static) * np.sqrt(mass_ratio * rydberg / phonon)
bond_spread, exponent = 0.04, 5
hop_disorder = np.sqrt(6) * exponent * bond_spread * t
temperature = 398.0
thermal = const.k * temperature / const.e
field_mv_cm, film_nm, gap = 1.0, 5.0, 5.8
drop_per_nm = field_mv_cm * 0.1
confinement = t * (np.pi * spacing_nm / film_nm) ** 2
valence_fraction = np.arctan(gamma / gap) / np.pi
lifetime_fs = const.hbar / (2 * gamma * const.e) * 1e15

print("THREE-SITE TEST (dimensionless)")
print(f"z = {z_small}, e0 = {e0_small}, gamma = {g_small}")
print(f"averaged G_00 by quadrature: {g_mean[0, 0]:.8f}")
print(f"shifted clean G_00:          {g_shift[0, 0]:.8f}")
print(f"largest matrix-element error: {err_theorem:.1e}")
print(f"(G Gdagger)_00 averaged: {ra_mean:.5f}; substituted: {ra_shift:.5f}")
print(f"error, one common Cauchy energy: {err_common:.1e}")
print(f"error, alternating-sign energies: {err_opposite:.4f}")
print(f"error, Gaussian of equal half-width: {err_gauss:.4f}")
print("RANDOM CUBIC LATTICES")
print(f"sites: {sites}; samples: {samples}; z = {z_mc} eV")
print(f"Im G per site, sampled: {mc_g:.4f} +/- {mc_g_err:.4f} 1/eV")
print(f"Im G per site, formula: {pred_g.imag:.4f} 1/eV; clean: {clean_g.imag:.4f} 1/eV")
print(f"states below -1 eV, sampled: {mc_tail:.5f} +/- {mc_tail_err:.5f} per site")
print(f"states below -1 eV, formula: {pred_tail:.5f} per site")
print(f"linear chain, region radius 5 sites, error in G: {region_error[0]:.1e} 1/eV")
print(f"linear chain, region radius 40 sites, error in G: {region_error[1]:.1e} 1/eV")
print("OXIDE-LIKE EXAMPLE (one spin)")
print(f"spacing: {spacing_nm:.2f} nm; mass: {mass_ratio:.1f} m_e; gamma: {gamma:.2f} eV")
print(f"hopping t: {t:.4f} eV; clean bandwidth 12t: {12 * t:.3f} eV")
print(f"site density: {density_cm3:.3e} cm^-3")
print(f"spectral full width 2 gamma: {2 * gamma:.2f} eV")
print(f"decay time of squared averaged amplitude: {lifetime_fs:.3f} fs")
for energy, value in dos.items():
    print(f"averaged DOS at {energy:+.1f} eV: {value:.5f} states/(eV site)")
print(f"averaged DOS at edge: {dos[0.0] * density_cm3:.3e} states/(eV cm^3)")
print(f"phase per layer at +{e_wave} eV: {q_wave.real:.4f} + {q_wave.imag:.4f} i")
print(f"amplitude decay length at +{e_wave} eV: {length_nm:.3f} nm")
print("DEEP TAIL, 1 eV BELOW EDGE")
print(f"clean G0 at -1 eV: {g0_deep:.5f} 1/eV")
print(f"site energy binding a state there: {binding_energy:.3f} eV")
print(f"tail states, exact average: {tail_exact:.5f} per site")
print(f"tail states, single-site estimate: {tail_single:.5f} per site")
print(f"tail states, exact average: {tail_exact * density_cm3:.2e} cm^-3")
print(f"Gaussian sigma of equal half-width: {sigma:.4f} eV")
print(f"Gaussian upper bound: {gauss_bound:.2e} per site")
print(f"Gaussian upper bound: {gauss_bound * density_cm3:.2e} cm^-3")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"permittivities: {eps_inf}, {eps_static}; phonon energy: {phonon} eV")
print(f"Frohlich coupling: {alpha:.2f}; weak-coupling shift: {alpha * phonon:.3f} eV")
print(f"bond spread: {100 * bond_spread:.0f} %; hopping power law: -{exponent}")
print(f"rms hopping disorder, six independent bonds, first order: {hop_disorder:.3f} eV")
print(f"thermal energy at {temperature:.0f} K: {thermal:.4f} eV")
print(f"field: {field_mv_cm:.1f} MV/cm; film: {film_nm:.1f} nm")
print(f"field drop over decay length: {drop_per_nm * length_nm:.3f} eV")
print(f"field drop over film: {drop_per_nm * film_nm:.2f} eV")
print(f"film confinement energy, continuum formula at zero field: {confinement:.4f} eV")
print(f"decay length for mass 0.5 m_e: {length_light:.3f} nm")
print(f"sites more than the {gap} eV gap below centre: {100 * valence_fraction:.2f} %")
print("verified")
```

Running it gives:

```
THREE-SITE TEST (dimensionless)
z = (0.2+0.6j), e0 = 0.1, gamma = 0.7
averaged G_00 by quadrature: -0.00965356-0.71318339j
shifted clean G_00:          -0.00965356-0.71318339j
largest matrix-element error: 1.0e-14
(G Gdagger)_00 averaged: 1.18864; substituted: 0.54860
error, one common Cauchy energy: 2.7e-15
error, alternating-sign energies: 0.1579
error, Gaussian of equal half-width: 0.2768
RANDOM CUBIC LATTICES
sites: 216; samples: 400; z = (0.6+0.05j) eV
Im G per site, sampled: -0.5206 +/- 0.0025 1/eV
Im G per site, formula: -0.5206 1/eV; clean: -1.0097 1/eV
states below -1 eV, sampled: 0.02473 +/- 0.00051 per site
states below -1 eV, formula: 0.02409 per site
linear chain, region radius 5 sites, error in G: 6.1e-03 1/eV
linear chain, region radius 40 sites, error in G: 7.8e-15 1/eV
OXIDE-LIKE EXAMPLE (one spin)
spacing: 0.35 nm; mass: 1.0 m_e; gamma: 0.20 eV
hopping t: 0.3110 eV; clean bandwidth 12t: 3.732 eV
site density: 2.332e+22 cm^-3
spectral full width 2 gamma: 0.40 eV
decay time of squared averaged amplitude: 1.646 fs
averaged DOS at -1.0 eV: 0.01004 states/(eV site)
averaged DOS at +0.0 eV: 0.05016 states/(eV site)
averaged DOS at +1.0 eV: 0.25854 states/(eV site)
averaged DOS at edge: 1.170e+21 states/(eV cm^3)
phase per layer at +0.5 eV: 1.3832 + 0.3217 i
amplitude decay length at +0.5 eV: 1.088 nm
DEEP TAIL, 1 eV BELOW EDGE
clean G0 at -1 eV: -0.37941 1/eV
site energy binding a state there: -2.636 eV
tail states, exact average: 0.02409 per site
tail states, single-site estimate: 0.02411 per site
tail states, exact average: 5.62e+20 cm^-3
Gaussian sigma of equal half-width: 0.1699 eV
Gaussian upper bound: 1.97e-09 per site
Gaussian upper bound: 4.58e+13 cm^-3
NEGLECTED EFFECTS (rough inputs)
permittivities: 4.5, 20.0; phonon energy: 0.07 eV
Frohlich coupling: 2.40; weak-coupling shift: 0.168 eV
bond spread: 4 %; hopping power law: -5
rms hopping disorder, six independent bonds, first order: 0.152 eV
thermal energy at 398 K: 0.0343 eV
field: 1.0 MV/cm; film: 5.0 nm
field drop over decay length: 0.109 eV
field drop over film: 0.50 eV
film confinement energy, continuum formula at zero field: 0.0150 eV
decay length for mass 0.5 m_e: 1.775 nm
sites more than the 5.8 eV gap below centre: 1.10 %
verified
```
